# The rigid-ion Debye–Waller term for electronic levels and its error: verification in Python

```python
# Rigid-ion Debye-Waller (DW) term from translation invariance (Hartree atomic units).
# H(R) = p^2/2 + V(R); eps = non-degenerate level; i = (kappa, alpha) labels atom and axis.
#   D_ij = <n|d2V/dR_i dR_j|n>,  F_ij = 2 Re sum_m <n|V_i|m><m|V_j|n>/(eps_n - eps_m),
#   C_ij = <u_i u_j>.  Harmonic adiabatic shift = (1/2) sum (D+F) C = Fan + DW_RI + NR,
#   D_RI[k,a,b] = -sum_k' F[ka,k'b] = -i<[p_b,V_ka]> = D[ka,kb] + sum_{k'!=k} D[ka,k'b],
#   NR = -(1/4) sum D <(u_ka-u_k'a)(u_kb-u_k'b)> + (1/4) sum D (C[ka,k'b]-C[kb,k'a]).
# Diatomic stretch: rigid-ion curvature = -F_AB, exact curvature = -F_AB - D_AB.
import numpy as np
from scipy.linalg import eigh
from scipy.special import gammainc, gamma
from scipy.constants import physical_constants as pc
from pyscf import gto, scf
from pyscf.dft import libxc

MEV = 1e3 * pc['Hartree energy in eV'][0]
KB = pc['kelvin-hartree relationship'][0]
MP = pc['proton-electron mass ratio'][0]


def out(label, value, unit):
    print(f"{label} = {value:.6g} {unit}")


class Wells:
    """Gaussian wells in plane waves; depth A_j = -A0_j (1 + lam sum_k exp(-d_jk^2/ell^2))."""
    def __init__(s, G, vol, A0, width, pairs, lam, ell):
        s.G, s.A0, s.pairs, s.lam, s.ell = G, A0, pairs, lam, ell
        s.dim = G.shape[1]
        s.dG = G[:, None, :] - G[None, :, :]
        s.form = (2*np.pi*width**2)**(s.dim/2)*np.exp(-width**2*(s.dG**2).sum(-1)/2)/vol

    def depths(s, R):
        n, d = R.shape
        A = -s.A0.copy(); dA = np.zeros((n, n*d)); ddA = np.zeros((n, n*d, n*d))
        for j, k, shift in s.pairs:
            v = R[j] - R[k] - shift
            f = -s.A0[j]*s.lam*np.exp(-v@v/s.ell**2)
            P = np.zeros((d, n*d))
            P[:, j*d:(j+1)*d] += np.eye(d); P[:, k*d:(k+1)*d] -= np.eye(d)
            A[j] += f
            dA[j] += (-2*v/s.ell**2*f)@P
            ddA[j] += P.T@((4*np.outer(v, v)/s.ell**4 - 2*np.eye(d)/s.ell**2)*f)@P
        return A, dA, ddA

    def ham(s, R):
        S = [s.form*np.exp(-1j*(s.dG@r)) for r in R]
        A = s.depths(R)[0]
        return np.diag((s.G**2).sum(1)/2) + sum(a*x for a, x in zip(A, S)), S

    def curvature(s, R, v, n, h):
        f = lambda t: eigh(s.ham(R + t*v.reshape(R.shape))[0], eigvals_only=True,
                           subset_by_index=[n, n])[0]
        return (-f(2*h) + 16*f(h) - 30*f(0) + 16*f(-h) - f(-2*h))/(12*h*h)

    def couplings(s, R, n):
        H, S = s.ham(R); A, dA, ddA = s.depths(R); d = s.dim; nd = R.size
        e, U = eigh(H); c = U[:, n]
        ev = lambda M: (c.conj()@M@c).real
        dS = [-1j*s.dG[:, :, i % d]*S[i//d] for i in range(nd)]
        V1 = [sum(dA[j, i]*S[j] for j in range(len(R))) + A[i//d]*dS[i] for i in range(nd)]
        for a in range(d):  # sum of first-order couplings equals -i[p,H]
            assert np.abs(sum(V1[a::d]) + 1j*s.dG[:, :, a]*H).max() < 1e-12
        D = np.einsum('jab,j->ab', ddA, np.array([ev(x) for x in S]))
        for i in range(nd):
            for j in range(nd):
                D[i, j] += dA[j//d, i]*ev(dS[j]) + dA[i//d, j]*ev(dS[i])
                if i//d == j//d:
                    D[i, j] += A[i//d]*ev(-1j*s.dG[:, :, j % d]*dS[i])
        g = np.array([U.conj().T@(v@c) for v in V1])
        den = e[n] - e; den[n] = np.inf
        F = 2*np.einsum('im,jm,m->ij', g.conj(), g, 1/den).real
        comm = np.array([[ev(-1j*s.dG[:, :, b]*V1[i]) for b in range(d)] for i in range(nd)])
        return e, D, F, comm


def split(D, F, C, n, d):
    D, F, C = (x.reshape(n, d, n, d) for x in (D, F, C))
    on = np.einsum('kakb->kab', C)
    fan = 0.5*np.sum(F*C)
    dw = -0.5*np.sum(F.sum(2)*on)
    swapped = C.transpose(0, 3, 2, 1)
    rel = on[:, :, None, :] + on.transpose(1, 0, 2)[None] - C - swapped
    off = D*(1 - np.eye(n))[:, None, :, None]
    return fan, dw, -0.25*np.sum(off*rel), 0.25*np.sum(off*(C - swapped))


# ---------- three wells in two dimensions ----------
ns = np.arange(-5, 6)
G2 = 2*np.pi/10*np.array([(a, b) for a in ns for b in ns], float)
R2 = np.array([[0, 0], [2.2, 0.3], [0.7, 1.9]])
pairs2 = [(j, k, 0.0) for j in range(3) for k in range(3) if j != k]
B = np.random.default_rng(1).normal(size=(6, 6)); C2 = 0.01*B@B.T/6
print("2D: box 10, depths 1.0 0.8 1.2, width 0.8, ell 2, random covariance (a.u.)")
for lam in (0.0, 0.5):
    m = Wells(G2, 100.0, np.array([1.0, 0.8, 1.2]), 0.8, pairs2, lam, 2.0)
    e, D, F, comm = m.couplings(R2, 0)
    d_ri = -F.reshape(6, 3, 2).sum(1)
    assert np.abs(d_ri - comm).max() < 1e-10
    assert np.abs(d_ri - D.reshape(6, 3, 2).sum(1)).max() < 1e-10
    w, v = eigh(C2)
    curv = np.array([m.curvature(R2, v[:, i], 0, 5e-3) for i in range(6)])
    assert np.abs(curv - np.diag(v.T@(D + F)@v)).max() < 1e-6
    exact = 0.5*w@curv
    fan, dw, nr_s, nr_a = split(D, F, C2, 3, 2)
    assert abs(exact - (fan + dw + nr_s + nr_a)) < 1e-8
    t = np.tile([0.3, -0.2], 3)
    f2, d2, s2, a2 = split(D, F, C2 + np.outer(t, t), 3, 2)
    assert abs(f2 - fan) > 1e-4 and abs(f2 + d2 - fan - dw) < 1e-10
    assert abs(s2 + a2 - nr_s - nr_a) < 1e-10
    if lam == 0:
        assert abs(exact - fan - dw) < 1e-8
    else:
        assert abs(nr_s) > 1e-6 and abs(nr_a) > 1e-6
        assert abs(d_ri[0, 0] - D[0, 0]) > 1e-4
        print(f"2D lam=0.5: D_RI[1xx] {d_ri[0,0]:.6f}  true D[1x,1x] {D[0,0]:.6f} Ha/bohr^2")
        print(f"2D lam=0.5: D[1x,2y] {D[0,3]:.6f}  D[1y,2x] {D[1,2]:.6f} Ha/bohr^2")
    print(f"2D lam={lam}: Fan {fan:.5e}  DW_RI {dw:.5e}  exact {exact:.5e} Ha")
    print(f"2D lam={lam}: NR symmetric {nr_s:.5e}  NR antisymmetric {nr_a:.5e} Ha")

# ---------- diatomic chain: Bloch formulas against supercell frozen phonons ----------
N, a0, wid, temp = 4, 6.0, 0.7, 300.0
tau = np.array([0.0, 2.6]); mass = np.array([2e4, 4e4]); K1, K2 = 0.10, 0.05
L = N*a0; nn = np.arange(-27, 28); nat = 2*N
R1 = np.array([[l*a0 + x] for l in range(N) for x in tau])
pairs1 = [(j, (j + 1) % nat, L if j == nat - 1 else 0.0) for j in range(nat)]
pairs1 += [(j, (j - 1) % nat, -L if j == 0 else 0.0) for j in range(nat)]
m = Wells(2*np.pi/L*nn[:, None], L, np.tile([1.0, 0.7], N), wid, pairs1, 0.5, 3.0)
state = 2*N - 1
e, D, F, _ = m.couplings(R1, state)
A, dA, _ = m.depths(R1)
occ = lambda w: 1/np.tanh(w/(2*KB*temp))
well = lambda Q, x: np.sqrt(2*np.pi)*wid*np.exp(-wid**2*Q**2/2 - 1j*Q*x)/a0


def bloch(j):
    G = 2*np.pi/L*nn[nn % N == j]; Q = G[:, None] - G[None, :]
    return (G,) + tuple(eigh(np.diag(G**2/2) + A[0]*well(Q, tau[0]) + A[1]*well(Q, tau[1])))


G0, e0, U0 = bloch(0)
assert abs(e0[1] - e[state]) < 1e-10
fan, C1 = 0.0, np.zeros((nat, nat))
for j in range(N):
    q = 2*np.pi*j/L; Gq, eq, Uq = bloch(j); Q = Gq[:, None] - G0[None, :]
    ph = np.exp(1j*q*a0*np.arange(N))
    h = np.array([Uq.conj().T@((sum((ph@dA[s, k::2])*well(Q, tau[s]) for s in range(2))
                  - 1j*Q*A[k]*well(Q, tau[k]))@U0[:, 1]) for k in range(2)])
    den = e0[1] - eq
    if j == 0:
        den[1] = np.inf
        fsum = (h.conj()*h.sum(0)/den).sum(1).real
    od = -(K1 + K2*np.exp(-1j*q*a0))/np.sqrt(mass[0]*mass[1])
    w2, pol = eigh(np.array([[(K1 + K2)/mass[0], od], [np.conj(od), (K1 + K2)/mass[1]]]))
    for nu in range(2):
        if w2[nu] > 1e-14:
            w = np.sqrt(w2[nu]); amp = pol[:, nu]/np.sqrt(2*mass*w)
            fan += occ(w)/N*np.sum(np.abs(amp@h)**2/den)
            u = np.outer(ph, amp).ravel()
            C1 += occ(w)/N*np.outer(u, u.conj()).real
dw = -np.diag(C1)[:2]@fsum
nr = sum(split(D, F, C1, nat, 1)[2:])
Phi = np.zeros((nat, nat)); Ms = np.tile(mass, N)
for j in range(nat):
    k = (j + 1) % nat; K = K1 if j % 2 == 0 else K2
    Phi[j, j] += K; Phi[k, k] += K; Phi[j, k] -= K; Phi[k, j] -= K
w2, pol = eigh(Phi/np.sqrt(np.outer(Ms, Ms)))
exact = 0.0
for nu in range(nat):
    if w2[nu] > 1e-14:
        w = np.sqrt(w2[nu]); v = pol[:, nu]/np.sqrt(Ms); nv = np.linalg.norm(v)
        exact += 0.5*nv**2*m.curvature(R1, v/nv, state, 2e-3)*occ(w)/(2*w)
assert abs(exact - fan - dw - nr) < 1e-5*(abs(fan) + abs(dw))
assert abs(nr) > 1e-3*(abs(fan) + abs(dw))
print("chain: N 4, a 6, tau 0 2.6, depths 1.0 0.7, width 0.7, lam 0.5, ell 3 (a.u.)")
print("chain: M 2e4 4e4, K 0.10 0.05 (a.u.), T 300 K, band 2 at k=0")
print(f"chain: eps {e0[1]:.6f} Ha; <u^2> {C1[0,0]:.5e} {C1[1,1]:.5e} bohr^2")
print(f"chain: Fan {fan:.5e}  DW_RI {dw:.5e}  NR {nr:.5e} Ha")
print(f"chain: sum {fan+dw+nr:.5e}  frozen phonon {exact:.5e} Ha")

# ---------- LDA: off-site derivative = fxc rho_AB + kxc rho_A rho_B ----------
zs = np.linspace(-1.5, 1.5, 7); xp = 0.5
orb = lambda Z: np.exp(-np.hypot(xp, zs - Z))/np.sqrt(np.pi)
dorb = lambda Z: orb(Z)*(zs - Z)/np.hypot(xp, zs - Z)
xc = lambda r: [np.ravel(x[0]) for x in libxc.eval_xc('LDA,VWN', r, spin=0, deriv=3)[1:4]]
for name, ov in (("superposed", 0.0), ("with overlap", 1.0)):
    rho = lambda P, Q: orb(P)**2 + orb(Q)**2 + 2*ov*orb(P)*orb(Q)
    ZA, ZB, s = -0.7, 0.7, 1e-3
    fd = sum(i*j*xc(rho(ZA + i*s, ZB + j*s))[0] for i in (1, -1) for j in (1, -1))/(4*s*s)
    _, fxc, kxc = xc(rho(ZA, ZB))
    rA = 2*(orb(ZA) + ov*orb(ZB))*dorb(ZA); rB = 2*(orb(ZB) + ov*orb(ZA))*dorb(ZB)
    an = fxc*2*ov*dorb(ZA)*dorb(ZB) + kxc*rA*rB
    assert np.allclose(fd, an, rtol=1e-4, atol=1e-5) and np.abs(an).max() > 1e-3
    out(f"LDA 1s at z=-+0.7, {name}: d2vxc/dAdB at (0.5,0,0)", fd[3], "Ha/bohr^2")

# ---------- H2, exchange-only Kohn-Sham: V = v_ext + J[phi^2], basis z^l exp(-a r^2) ----------
expo = 0.08*2.5**np.arange(14); npr = 28; kk = np.tile(np.arange(14), 2)
keep = np.where(np.concatenate([kk >= 0, kk >= 1, (kk >= 2) & (kk <= 8)]))[0]
iu = np.triu_indices(npr); wpair = np.where(iu[0] == iu[1], 1.0, 2.0)


def hermite(alpha, X, top):
    T = alpha*X*X; Ts = np.maximum(T, 1e-12); eT = np.exp(-T)
    Fn = [None]*(top + 1)
    Fn[top] = gammainc(top + 0.5, Ts)*gamma(top + 0.5)/(2*Ts**(top + 0.5))
    for n in range(top - 1, -1, -1):
        Fn[n] = (2*T*Fn[n + 1] + eT)/(2*n + 1)
    R = [[(-2*alpha)**n*Fn[n]] for n in range(top + 1)]
    for t in range(top):
        for n in range(top - t):
            R[n].append(X*R[n + 1][t] + (t*R[n + 1][t - 1] if t else 0))
    return R[0]


def kernel(g1, g2, top):
    p, q = g1.p[iu][:, None], g2.p[iu][None, :]
    pref = 2*np.pi**2.5/(p*q*np.sqrt(p + q))
    return [pref*x for x in hermite(p*q/(p + q), g1.P[iu][:, None] - g2.P[iu][None, :], top)]


class H2:
    def __init__(s, R, top=8):
        s.R = R; al = np.tile(expo, 2); Z = np.repeat([-R/2, R/2], 14)
        a, b = al[:, None], al[None, :]
        s.p = p = a + b; s.P = (a*Z[:, None] + b*Z[None, :])/p
        E = np.zeros((3, 5, 8, npr, npr))
        E[0, 0, 0] = np.exp(-a*b/p*(Z[:, None] - Z[None, :])**2)
        for i in range(3):
            for j in range(5):
                if i + j:
                    prev, X = (E[i, j-1], s.P - Z[None, :]) if j else (E[i-1, 0], s.P - Z[:, None])
                    for t in range(i + j + 1):
                        E[i, j, t] = X*prev[t] + (t+1)*prev[t+1] + (prev[t-1]/(2*p) if t else 0)
        s.E = np.ascontiguousarray(E[:, :3, :5])
        Sz = E[:, :, 0]*np.sqrt(np.pi/p)
        Dz = np.stack([(2*Sz[:, 0] if j == 2 else 0) - 2*b*(2*j + 1)*Sz[:, j]
                       + 4*b*b*Sz[:, j + 2] for j in range(3)], axis=1)
        s.norm = np.ones(len(keep))
        s.norm = 1/np.sqrt(np.diag(s.mat(Sz[:, :3]*np.pi/p)))
        s.S = s.mat(Sz[:, :3]*np.pi/p)
        s.h = s.mat(-0.5*np.pi/p*(Dz - 4*a*b/p*Sz[:, :3])) + s.nuc(-R/2, 0) + s.nuc(R/2, 0)
        s.K = kernel(s, s, top)
        J = np.zeros_like(s.S)
        for it in range(80):
            s.e, s.U = eigh(s.h + J, s.S); s.c = c = s.U[:, 0]
            s.d = s.source(c); s.J = s.coulomb(s.K, s.d, 0)
            err = np.abs(s.J - J).max()
            if err < 1e-11:
                break
            J = 0.7*s.J + 0.3*J
        assert err < 1e-8
        s.eps = c@(s.h + s.J)@c; s.Etot = c@(2*s.h + s.J)@c + 1/R

    def mat(s, M):
        M = M.transpose(0, 2, 1, 3).reshape(3*npr, 3*npr)[np.ix_(keep, keep)]
        return M*np.outer(s.norm, s.norm)

    def nuc(s, Z, order):  # order-th derivative of -1/|r-Z| with respect to Z
        R = np.array(hermite(s.p, s.P - Z, 4 + order)[order:])
        return s.mat(-(-1)**order*2*np.pi/s.p*np.einsum('ijtab,tab->ijab', s.E, R))

    def source(s, c):
        C = np.zeros(3*npr); C[keep] = c*s.norm; C = C.reshape(3, npr)
        return np.einsum('ia,jb,ijtab->tab', C, C, s.E)[:, iu[0], iu[1]]*wpair

    def coulomb(s, K, d, order):  # order-th derivative under translation of the source
        U = np.zeros((5, npr, npr))
        for t in range(5):
            u = sum((-1)**(x + order)*(K[t + x + order]@d[x]) for x in range(5))
            U[t][iu] = u; U[t][iu[1], iu[0]] = u
        return s.mat(np.einsum('ijtab,tab->ijab', s.E, U))


hs = 0.01
Em, E0, Ep = (H2(1.39 + i*hs).Etot for i in (-1, 0, 1))
Re = 1.39 - (Ep - Em)/(2*hs)/((Ep + Em - 2*E0)/hs**2)
g0, gm, gp = H2(Re, 10), H2(Re - hs), H2(Re + hs)
assert abs(gp.Etot - gm.Etot)/(2*hs) < 1e-4
scf.hf.MUTE_CHKFILE = True
mf = scf.RHF(gto.M(atom=[('H', (0, 0, 0)), ('H', (0, 0, Re))], unit='bohr',
                   basis='cc-pvqz', verbose=0))
mf.chkfile = None; mf.kernel()
assert abs(mf.e_tot - g0.Etot) < 5e-4 and abs(mf.mo_energy[0] - g0.eps) < 1e-3
Km, Kp = kernel(g0, gm, 9), kernel(g0, gp, 9)
Jm, Jp = g0.coulomb(Km, gm.d, 0), g0.coulomb(Kp, gp.d, 0)
Jx, Jxx = (Jp - Jm)/(2*hs), (Jp + Jm - 2*g0.J)/hs**2
Jtx = (g0.coulomb(Kp, gp.d, 1) - g0.coulomb(Km, gm.d, 1))/(2*hs)
Jt, Jtt = g0.coulomb(g0.K, g0.d, 1), g0.coulomb(g0.K, g0.d, 2)
c = g0.c
VA, VB = g0.nuc(-Re/2, 1) + Jt/2 - Jx, g0.nuc(Re/2, 1) + Jt/2 + Jx
gA, gB = (g0.U.T@VA@c)[1:], (g0.U.T@VB@c)[1:]
den = g0.e[0] - g0.e[1:]
FAA, FBB, FAB = 2*np.sum(gA*gA/den), 2*np.sum(gB*gB/den), 2*np.sum(gA*gB/den)
DAB = c@(Jtt/4 - Jxx)@c
DAA = c@(g0.nuc(-Re/2, 2) + Jtt/4 - Jtx + Jxx)@c
eps1, eps2 = (gp.eps - gm.eps)/(2*hs), (gp.eps + gm.eps - 2*g0.eps)/hs**2
res = eps2 + FAB + DAB; res_on = (DAA + DAB + FAA + FAB)/(DAA + DAB)
assert abs(eps1 - c@(VB - VA)@c/2) < 1e-3      # finite basis that moves with the nuclei
assert abs(res) < 2e-3 and abs(DAB) > 5*abs(res)
assert abs(res_on) < 0.05                      # missing cusp, error of order expo_max^(-1/2)
assert abs(FAA - FBB) < 1e-5
kf = (gp.Etot + gm.Etot - 2*g0.Etot)/hs**2
mu = MP/2; om = np.sqrt(kf/mu); x2 = 1/(2*mu*om)
print(f"H2 basis: {len(keep)} functions, exponents {expo[0]:.2f} to {expo[-1]:.0f}, ratio 2.5")
print(f"H2 E = {g0.Etot:.6f} Ha (RHF/cc-pVQZ {mf.e_tot:.6f} Ha)")
print(f"H2 eps = {g0.eps:.6f} Ha (RHF/cc-pVQZ {mf.mo_energy[0]:.6f} Ha)")
for lab, val, un in (("R_e", Re, "bohr"), ("E''", kf, "Ha/bohr^2"), ("mu", mu, "m_e"),
                     ("omega", om, "Ha"), ("<x^2>", x2, "bohr^2"), ("eps'", eps1, "Ha/bohr"),
                     ("eps'' from eigenvalues", eps2, "Ha/bohr^2"), ("F_AA", FAA, "Ha/bohr^2"),
                     ("F_AB", FAB, "Ha/bohr^2"), ("D_AA", DAA, "Ha/bohr^2"),
                     ("D_AB", DAB, "Ha/bohr^2"), ("<J_tt>/4", c@Jtt@c/4, "Ha/bohr^2"),
                     ("<J_xx>", c@Jxx@c, "Ha/bohr^2"),
                     ("D_RI = -(F_AA+F_AB)", -(FAA + FAB), "Ha/bohr^2"),
                     ("D_AA+D_AB", DAA + DAB, "Ha/bohr^2"),
                     ("on-site sum-rule residual", 100*res_on, "%"),
                     ("-F_AB-D_AB", -FAB - DAB, "Ha/bohr^2"),
                     ("eps''+F_AB+D_AB", res, "Ha/bohr^2")):
    out("H2 " + lab, val, un)
for lab, cur in (("Fan", (FAA + FBB - 2*FAB)/4), ("DW_RI", -(FAA + FBB + 2*FAB)/4),
                 ("Fan+DW_RI", -FAB), ("NR", -DAB), ("Fan+DW_RI+NR", -FAB - DAB),
                 ("from eps''", eps2)):
    print(f"H2 zero-point shift {lab} = {cur*x2/2:.4e} Ha = {cur*x2/2*MEV:.2f} meV")
out("H2 NR / full harmonic shift", -DAB/eps2, "")
print("all tests passed")
```

Running it gives:

```
2D: box 10, depths 1.0 0.8 1.2, width 0.8, ell 2, random covariance (a.u.)
2D lam=0.0: Fan -5.60657e-03  DW_RI 4.35533e-03  exact -1.25124e-03 Ha
2D lam=0.0: NR symmetric -0.00000e+00  NR antisymmetric 0.00000e+00 Ha
2D lam=0.5: D_RI[1xx] 0.173750  true D[1x,1x] 0.131606 Ha/bohr^2
2D lam=0.5: D[1x,2y] 0.002085  D[1y,2x] 0.039767 Ha/bohr^2
2D lam=0.5: Fan -1.04854e-02  DW_RI 6.98160e-03  exact -6.10121e-03 Ha
2D lam=0.5: NR symmetric -2.59938e-03  NR antisymmetric 1.93739e-06 Ha
chain: N 4, a 6, tau 0 2.6, depths 1.0 0.7, width 0.7, lam 0.5, ell 3 (a.u.)
chain: M 2e4 4e4, K 0.10 0.05 (a.u.), T 300 K, band 2 at k=0
chain: eps -0.324943 Ha; <u^2> 1.31438e-02 1.07832e-02 bohr^2
chain: Fan -3.67191e-03  DW_RI 5.03692e-03  NR -4.40094e-04 Ha
chain: sum 9.24916e-04  frozen phonon 9.24916e-04 Ha
LDA 1s at z=-+0.7, superposed: d2vxc/dAdB at (0.5,0,0) = -0.0752312 Ha/bohr^2
LDA 1s at z=-+0.7, with overlap: d2vxc/dAdB at (0.5,0,0) = -0.0245961 Ha/bohr^2
H2 basis: 68 functions, exponents 0.08 to 11921, ratio 2.5
H2 E = -1.133663 Ha (RHF/cc-pVQZ -1.133495 Ha)
H2 eps = -0.596917 Ha (RHF/cc-pVQZ -0.596883 Ha)
H2 R_e = 1.38625 bohr
H2 E'' = 0.400582 Ha/bohr^2
H2 mu = 918.076 m_e
H2 omega = 0.0208884 Ha
H2 <x^2> = 0.0260726 bohr^2
H2 eps' = 0.164911 Ha/bohr
H2 eps'' from eigenvalues = -0.113387 Ha/bohr^2
H2 F_AA = -0.838914 Ha/bohr^2
H2 F_AB = 0.160978 Ha/bohr^2
H2 D_AA = 0.725313 Ha/bohr^2
H2 D_AB = -0.0476243 Ha/bohr^2
H2 <J_tt>/4 = -0.036328 Ha/bohr^2
H2 <J_xx> = 0.0112963 Ha/bohr^2
H2 D_RI = -(F_AA+F_AB) = 0.677936 Ha/bohr^2
H2 D_AA+D_AB = 0.677689 Ha/bohr^2
H2 on-site sum-rule residual = -0.0365584 %
H2 -F_AB-D_AB = -0.113354 Ha/bohr^2
H2 eps''+F_AB+D_AB = -3.31341e-05 Ha/bohr^2
H2 zero-point shift Fan = -6.5175e-03 Ha = -177.35 meV
H2 zero-point shift DW_RI = 4.4189e-03 Ha = 120.24 meV
H2 zero-point shift Fan+DW_RI = -2.0986e-03 Ha = -57.10 meV
H2 zero-point shift NR = 6.2085e-04 Ha = 16.89 meV
H2 zero-point shift Fan+DW_RI+NR = -1.4777e-03 Ha = -40.21 meV
H2 zero-point shift from eps'' = -1.4781e-03 Ha = -40.22 meV
H2 NR / full harmonic shift = -0.420016 
all tests passed
```
